# Energy bandwidth and half-maximum width of Lorentzian and Gaussian laser lines: verification in Python

```python
"""Ratio of the centred 95-percent-energy width E95 to the full width at
half maximum F of a spectral line.
Results under test, for energy fraction p:
    Lorentzian: E(p)/F = tan(pi p/2)
    Gaussian:   E(p)/F = erfinv(p)/sqrt(ln 2)
Offsets and widths are wavelengths in pm. The profiles are written with
their natural parameters (half-width a, standard deviation sigma); F and
E are then measured by root finding and quadrature.
"""
import numpy as np
from scipy.constants import c as light_speed
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import erf, erfinv, voigt_profile

LN2 = np.log(2.0)


def lorentzian(a):
    return lambda x: a / np.pi / (x * x + a * a)


def gaussian(sigma):
    norm = sigma * np.sqrt(2 * np.pi)
    return lambda x: np.exp(-x * x / (2 * sigma**2)) / norm


def measure(profile, scale, p=0.95, half_window=np.inf):
    """Measured F and E(p) of a symmetric profile; scale is a rough width."""
    half = brentq(lambda x: profile(x) - profile(0.0) / 2, 0, 5 * scale)

    def scaled(u):
        return profile(scale * u)

    total = quad(scaled, 0, 3)[0] + quad(scaled, 3, half_window / scale)[0]
    edge = brentq(lambda u: quad(scaled, 0, u)[0] - p * total, 0.01, 20)
    return 2 * half, 2 * edge * scale


# Closed forms against measured widths, at several fractions and scales
for width in (0.12, 0.7):
    for p in (0.5, 0.8, 0.95):
        f_l, e_l = measure(lorentzian(width / 2), width, p)
        f_g, e_g = measure(gaussian(width / 2), width, p)
        assert abs(e_l / f_l - np.tan(np.pi * p / 2)) < 1e-5
        assert abs(e_g / f_g - erfinv(p) / np.sqrt(LN2)) < 1e-6

ratio_l = np.tan(0.475 * np.pi)
ratio_g = erfinv(0.95) / np.sqrt(LN2)
outside = 0.05
tail_only = 2 / (np.pi * outside)
tail_corrected = tail_only - np.pi * outside / 6
assert abs(tail_corrected - ratio_l) < 1e-4

# Worked example: rough values for a line-narrowed 193 nm excimer laser
wavelength_nm = 193.4
centre = wavelength_nm * 1e3
fwhm = 0.12
focus_coefficient = 200.0
e95_limit = 0.30
sigma = fwhm / (2 * np.sqrt(2 * LN2))
f_l, e95_l = measure(lorentzian(fwhm / 2), fwhm)
f_g, e95_g = measure(gaussian(sigma), fwhm)
assert abs(f_l - fwhm) < 1e-9 and abs(f_g - fwhm) < 1e-9
ghz_per_pm = light_speed * 1e-12 / (wavelength_nm * 1e-9)**2 / 1e9

# Lorentzian energy inside the interval that holds 95 percent of a Gaussian
shared = 2 * quad(lorentzian(fwhm / 2), 0, e95_g / 2)[0]
assert abs(shared - 2 / np.pi * np.arctan(ratio_g)) < 1e-8

# Finite spectral window of full width window
window = 10.0
f_cut, e95_cut = measure(lorentzian(fwhm / 2), fwhm, half_window=window / 2)
cut_formula = np.tan(0.95 * np.arctan(window / fwhm))
assert abs(e95_cut / f_cut - cut_formula) < 1e-5

# Gaussian with a weak Lorentzian component: Voigt line
lorentz_part = 0.1 * fwhm
gamma = lorentz_part / 2
f_v, e95_v = measure(lambda x: voigt_profile(x, sigma, gamma), fwhm)


def voigt_fourier(k):
    half = e95_v / 2
    decay = np.exp(-(sigma * k)**2 / 2 - gamma * k)
    return 2 / np.pi * half * np.sinc(k * half / np.pi) * decay


assert abs(quad(voigt_fourier, 0, 12 / sigma, limit=200)[0] - 0.95) < 1e-6

# Flat background holding a small share of the energy in the window
share = 0.01
line = gaussian(sigma)
f_b, e95_b = measure(lambda x: (1 - share) * line(x) + share / window,
                     fwhm, half_window=window / 2)
inside_b = (1 - share) * erf(np.sqrt(LN2) * e95_b / fwhm)
inside_b += share * e95_b / window
assert abs(inside_b - 0.95) < 1e-6

# Gaussian pulse-to-pulse wander of the centre, in the limit of many pulses
wander = 0.02
f_w = np.sqrt(fwhm**2 + 8 * LN2 * wander**2)
e95_w = ratio_g * f_w


def shifted_inside(d):
    root = np.sqrt(2) * sigma
    part = erf((e95_w / 2 - d) / root) + erf((e95_w / 2 + d) / root)
    return part / 2 * gaussian(wander)(d)


assert abs(quad(shifted_inside, -10 * wander, 10 * wander)[0] - 0.95) < 1e-7

# Asymmetric line: two half-Gaussians with unequal half-widths
left, right = 0.45 * fwhm, 0.55 * fwhm


def inside_asymmetric(w):
    s = np.sqrt(LN2) * w / 2
    return (left * erf(s / left) + right * erf(s / right)) / (left + right)


e95_peak = brentq(lambda w: inside_asymmetric(w) - 0.95, 0.01, 1.0)
x = np.linspace(-0.6, 0.6, 240001)
density = np.exp(-LN2 * (x / np.where(x < 0, left, right))**2)
cdf = cumulative_trapezoid(density, x, initial=0)
cdf /= cdf[-1]
grid_inside = np.interp(e95_peak / 2, x, cdf) - np.interp(-e95_peak / 2, x, cdf)
assert abs(grid_inside - 0.95) < 1e-6
core = np.abs(x) < 0.3
e95_tails = (np.interp(0.975, cdf[core], x[core])
             - np.interp(0.025, cdf[core], x[core]))

# Lorentzian tail at negative wavelength; curvature of wavelength-to-frequency
negative = np.arctan(fwhm / (2 * centre)) / np.pi
tail = quad(lambda u: centre * lorentzian(fwhm / 2)(centre * u), 1, np.inf,
            epsabs=0)[0]
assert abs(tail / negative - 1) < 1e-6
h = e95_l / 2
up = 1 / (centre - h) - 1 / centre
down = 1 / centre - 1 / (centre + h)
skew = (up - down) / (up + down)
assert abs(skew / (h / centre) - 1) < 1e-3

print(f"Lorentzian E95/FWHM, closed form: {ratio_l:.4f}")
print(f"Lorentzian E95/FWHM, measured by quadrature: {e95_l / f_l:.4f}")
print(f"Gaussian E95/FWHM, closed form: {ratio_g:.4f}")
print(f"Gaussian E95/FWHM, measured by quadrature: {e95_g / f_g:.4f}")
print(f"erfinv(0.95): {erfinv(0.95):.5f}")
print(f"sqrt(ln 2): {np.sqrt(LN2):.5f}")
print(f"Lorentzian ratio, tail term only: {tail_only:.4f}")
print(f"Lorentzian ratio, tail term with correction: {tail_corrected:.4f}")
print(f"Lorentzian energy inside Gaussian E95: {100 * shared:.2f} percent")
print(f"Input wavelength: {wavelength_nm:.1f} nm")
print(f"Input FWHM: {fwhm:.3f} pm")
print(f"Input focus coefficient: {focus_coefficient:.0f} nm/pm")
print(f"Gaussian E95: {e95_g:.4f} pm = {e95_g * ghz_per_pm:.3f} GHz")
print(f"Lorentzian E95: {e95_l:.4f} pm = {e95_l * ghz_per_pm:.3f} GHz")
print(f"Defocus at Gaussian E95 ends: +/-{focus_coefficient*e95_g/2:.1f} nm")
print(f"Defocus at Lorentzian E95 ends: +/-{focus_coefficient*e95_l/2:.1f} nm")
print(f"Input E95 limit: {e95_limit:.2f} pm")
print(f"FWHM allowed by limit, Gaussian: {e95_limit / ratio_g:.4f} pm")
print(f"FWHM allowed by limit, Lorentzian: {e95_limit / ratio_l:.4f} pm")
print(f"Input full spectral window: {window:.1f} pm")
print(f"Lorentzian in window, E95: {e95_cut:.4f} pm")
print(f"Lorentzian in window, E95/FWHM: {e95_cut / f_cut:.3f}")
print(f"Input Lorentzian part of Voigt line, FWHM: {lorentz_part:.4f} pm")
print(f"Voigt line FWHM: {f_v:.4f} pm")
print(f"Voigt line E95: {e95_v:.4f} pm")
print(f"Voigt line E95/FWHM: {e95_v / f_v:.3f}")
print(f"Input background share of energy: {100 * share:.1f} percent")
print(f"Gaussian with background, E95: {e95_b:.4f} pm")
print(f"Gaussian with background, E95/FWHM: {e95_b / f_b:.3f}")
print(f"Input wavelength wander, rms: {wander:.3f} pm")
print(f"Gaussian with wander, FWHM: {f_w:.4f} pm")
print(f"Gaussian with wander, E95: {e95_w:.4f} pm")
print(f"Input asymmetric half-widths: {left:.3f} and {right:.3f} pm")
print(f"Asymmetric line, peak-centred E95: {e95_peak:.5f} pm")
print(f"Asymmetric line, equal-tail E95: {e95_tails:.5f} pm")
print(f"Lorentzian energy at negative wavelength, fraction: {negative:.2e}")
print(f"Frequency asymmetry of Lorentzian E95 interval: {skew:.2e}")
print("all tests passed")
```

Output:

```
Lorentzian E95/FWHM, closed form: 12.7062
Lorentzian E95/FWHM, measured by quadrature: 12.7062
Gaussian E95/FWHM, closed form: 1.6646
Gaussian E95/FWHM, measured by quadrature: 1.6646
erfinv(0.95): 1.38590
sqrt(ln 2): 0.83255
Lorentzian ratio, tail term only: 12.7324
Lorentzian ratio, tail term with correction: 12.7062
Lorentzian energy inside Gaussian E95: 65.56 percent
Input wavelength: 193.4 nm
Input FWHM: 0.120 pm
Input focus coefficient: 200 nm/pm
Gaussian E95: 0.1998 pm = 1.601 GHz
Lorentzian E95: 1.5247 pm = 12.221 GHz
Defocus at Gaussian E95 ends: +/-20.0 nm
Defocus at Lorentzian E95 ends: +/-152.5 nm
Input E95 limit: 0.30 pm
FWHM allowed by limit, Gaussian: 0.1802 pm
FWHM allowed by limit, Lorentzian: 0.0236 pm
Input full spectral window: 10.0 pm
Lorentzian in window, E95: 1.3306 pm
Lorentzian in window, E95/FWHM: 11.089
Input Lorentzian part of Voigt line, FWHM: 0.0120 pm
Voigt line FWHM: 0.1265 pm
Voigt line E95: 0.2537 pm
Voigt line E95/FWHM: 2.005
Input background share of energy: 1.0 percent
Gaussian with background, E95: 0.2087 pm
Gaussian with background, E95/FWHM: 1.739
Input wavelength wander, rms: 0.020 pm
Gaussian with wander, FWHM: 0.1289 pm
Gaussian with wander, E95: 0.2146 pm
Input asymmetric half-widths: 0.054 and 0.066 pm
Asymmetric line, peak-centred E95: 0.20364 pm
Asymmetric line, equal-tail E95: 0.19994 pm
Lorentzian energy at negative wavelength, fraction: 9.88e-08
Frequency asymmetry of Lorentzian E95 interval: 3.94e-06
all tests passed
```
